# Joint Fitting of MOS Admittance Spectra with Fisher-Matrix Error Analysis: a numerical check

```python
"""
Result under test: the admittance of a MOS capacitor in depletion,
    Y/omega = j Cox k / (k + j Cox),   k = Cit <ln(1+jx)/x> + j CD,
with x = omega tau exp(sigma z), z standard normal, can be fitted for the
interface-state density D (Cit = q^2 D), capture time tau, potential
fluctuation sigma (in kT/q) and depletion capacitance CD; the inverse Fisher
matrix gives the covariance and exposes the correlations.
Capacitances are in uF/cm^2, times in s, angular frequencies in rad/s.
Parameter vector: ln Cit, ln tau, sigma, ln CD, ln Cox.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import null_space
from scipy.optimize import least_squares, minimize_scalar


def trap_response(x):
    """Y_it/(omega Cit) of a uniform continuum without fluctuations."""
    return (0.5 * np.log1p(x * x) + 1j * np.arctan(x)) / x


def averaged_response(x, sigma, step=0.2):
    """Gaussian average and its derivatives with respect to ln tau, sigma."""
    z = np.arange(-8.0, 8.0 + step / 2, step)
    weight = np.exp(-z * z / 2)
    weight /= weight.sum()
    local_x = np.outer(x, np.exp(sigma * z))
    g = trap_response(local_x)
    slope = (local_x + 1j) / (1 + local_x**2) - g
    return g @ weight, slope @ weight, slope @ (weight * z)


def model(theta, omega):
    """Parallel response k, terminal response K and the Jacobian of K."""
    cit, tau = np.exp(theta[0]), np.exp(theta[1])
    cd, cox = np.exp(theta[3]), np.exp(theta[4])
    g, g_tau, g_sigma = averaged_response(omega * tau, theta[2])
    k = cit * g + 1j * cd
    K = 1j * cox * k / (k + 1j * cox)
    dk = np.column_stack([cit * g, cit * g_tau, cit * g_sigma,
                          np.full(len(omega), 1j * cd)])
    jac = np.column_stack([(K / k)[:, None]**2 * dk,
                           1j * cox * (k / (k + 1j * cox))**2])
    return k, K, jac


def stack(a):
    return np.concatenate([a.real, a.imag])


def fisher(theta, omega, noise, free, conductance_only=False):
    _, K, jac = model(theta, omega)
    scaled = jac[:, free] / (noise * np.abs(K))[:, None]
    rows = scaled.real if conductance_only else stack(scaled)
    return rows.T @ rows


def fit(data, omega, start, free, noise):
    error = noise * np.abs(data)
    start = np.array(start, float)

    def full(p):
        theta = start.copy()
        theta[free] = p
        return theta

    def residual(p):
        return stack((model(full(p), omega)[1] - data) / error)

    def jacobian(p):
        return stack(model(full(p), omega)[2][:, free] / error[:, None])

    out = least_squares(residual, start[free], jac=jacobian, method="lm",
                        xtol=1e-11, ftol=1e-11, gtol=1e-11)
    assert out.success
    theta = full(out.x)
    theta[2] = abs(theta[2])       # the model is even in sigma
    return theta, 2 * out.cost


def errors_and_correlation(F):
    cov = np.linalg.inv(F)
    std = np.sqrt(np.diag(cov))
    return std, cov / np.outer(std, std)


# ---- worked example: chosen inputs --------------------------------------
temperature = 300.0
density = 5e11                     # per eV per cm^2
tau_true, sigma_true = 1e-5, 2.0
cd_true, cox_true = 0.1, 1.0
noise = 1e-3
cit_true = const.e * density * 1e6
thermal_mV = 1e3 * const.k * temperature / const.e
frequency = np.logspace(2, 6, 41)
omega = 2 * np.pi * frequency
truth = np.array([np.log(cit_true), np.log(tau_true), sigma_true,
                  np.log(cd_true), np.log(cox_true)])
four, five = [0, 1, 2, 3], [0, 1, 2, 3, 4]
k_true, K_true, jac_true = model(truth, omega)

# ---- test: nonlinear trap rate equation integrated in time --------------


def response_from_rates(x, amplitude=0.01, steps=400):
    energy = np.linspace(-20, 20, 401)       # (E - EF)/kT, time unit tau
    emission = np.exp(energy)
    f_eq = 1 / (1 + emission)
    f = f_eq.copy()
    periods = int(np.ceil(12 * x / (2 * np.pi))) + 2
    h = 2 * np.pi / x / steps
    harmonic = 0j
    n_old = 1.0
    for i in range(1, periods * steps + 1):
        phase = 2 * np.pi * i / steps
        n_new = np.exp(amplitude * np.sin(phase))
        f = (f + h / 2 * (n_old + n_new - (n_old + emission) * f)) \
            / (1 + h / 2 * (n_new + emission))
        n_old = n_new
        if i > (periods - 1) * steps:
            filled = np.sum(f - f_eq) * (energy[1] - energy[0])
            harmonic += 2j * filled * np.exp(-1j * phase) / steps
    return 1j * harmonic / amplitude


rate_error = max(abs(response_from_rates(x) - trap_response(x))
                 / abs(trap_response(x)) for x in (0.5, 2.0, 10.0))
assert rate_error < 2e-3           # time step and finite signal amplitude

# ---- test: Gaussian average by adaptive quadrature ----------------------
for x in (0.01, 1.0, 30.0):
    def integrand(z, part):
        value = trap_response(x * np.exp(sigma_true * z))
        return getattr(value, part) * np.exp(-z*z/2) / np.sqrt(2*np.pi)
    reference = (quad(integrand, -9, 9, args=("real",), limit=200)[0]
                 + 1j * quad(integrand, -9, 9, args=("imag",), limit=200)[0])
    assert abs(averaged_response(np.array([x]), sigma_true)[0][0]
               - reference) < 1e-7

# ---- test: derivatives, and sigma derivative = sigma d^2/d(ln tau)^2 ----
for i in five:
    d = np.zeros(5)
    d[i] = 1e-5
    numeric = (model(truth + d, omega)[1] - model(truth - d, omega)[1]) / 2e-5
    assert np.max(np.abs(numeric - jac_true[:, i])) < 1e-8
x_grid = omega * tau_true
d = 1e-3
second = (averaged_response(x_grid * np.exp(d), sigma_true)[0]
          - 2 * averaged_response(x_grid, sigma_true)[0]
          + averaged_response(x_grid * np.exp(-d), sigma_true)[0]) / d**2
assert np.max(np.abs(sigma_true * second
                     - averaged_response(x_grid, sigma_true)[2])) < 1e-5

# ---- test: correlation for conductance in an unlimited window -----------


def ideal_correlation(sigma):
    dy = 0.1
    y = np.arange(-30 - 8 * sigma, 30 + 8 * sigma, dy)
    columns = averaged_response(np.exp(y), sigma, min(0.2, 0.4 / sigma))
    J = np.column_stack(columns).real
    F = J.T @ J
    assert abs(F[0, 1]) < 1e-6 * np.sqrt(F[0, 0] * F[1, 1])
    assert abs(F[1, 2]) < 1e-6 * np.sqrt(F[1, 1] * F[2, 2])
    s = J[:, 0]
    first = np.diff(s) / dy
    curvature = np.diff(s, 2) / dy**2
    formula = np.sum(first**2) / np.sqrt(np.sum(s**2) * np.sum(curvature**2))
    direct = errors_and_correlation(F)[1][0, 2]
    assert abs(formula - direct) < 2e-3      # finite-difference error
    return direct


ideal = {sigma: ideal_correlation(sigma) for sigma in (0.5, 2.0, 10.0)}
assert abs(ideal[10.0] - 1 / np.sqrt(3)) < 0.01

# ---- test: only two combinations survive far below the peak -------------
low_theta = truth.copy()
low_theta[2] = 1.0
F_low = fisher(low_theta, np.logspace(-5, -4, 11) / tau_true, noise, four)
visible = np.array([[cit_true, 0, 0, cd_true], [1, 1, low_theta[2], 0]])
hidden = null_space(visible)
hidden_info = np.linalg.eigvalsh(hidden.T @ F_low @ hidden)[-1]
assert hidden_info < 1e-4 * np.linalg.eigvalsh(F_low)[-2]

# ---- test: single relaxation time cannot determine Cox ------------------


def single_time(cox, cd, c1, t1):
    c = cd + c1 / (1 + 1j * omega * t1)
    return cox * c / (cox + c)


c_low = 1 / (1 / cox_true + 1 / (cd_true + cit_true))
c_high = 1 / (1 / cox_true + 1 / cd_true)
t_seen = tau_true * (cox_true + cd_true) / (cox_true + cd_true + cit_true)
cox_other = 1.1 * cox_true
cd_other = 1 / (1 / c_high - 1 / cox_other)
c1_other = 1 / (1 / c_low - 1 / cox_other) - cd_other
t_other = t_seen * (cox_other + cd_other + c1_other) / (cox_other + cd_other)
assert np.allclose(single_time(cox_true, cd_true, cit_true, tau_true),
                   single_time(cox_other, cd_other, c1_other, t_other),
                   rtol=1e-12, atol=0)

# ---- one complete fit, started from the conductance peak ----------------
rng = np.random.default_rng(7)


def noisy():
    e = rng.normal(size=(2, len(omega)))
    return K_true + noise * np.abs(K_true) * (e[0] + 1j * e[1])


peak = minimize_scalar(lambda x: -trap_response(x).real, bounds=(0.5, 5),
                       method="bounded")
peak_x, peak_height = peak.x, -peak.fun
data = noisy()
k_data = 1j * cox_true * data / (1j * cox_true - data)
top = np.argmax(k_data.real)
start = np.array([np.log(k_data.real[top] / peak_height),
                  np.log(peak_x / omega[top]), 1.0,
                  np.log(k_data.imag[-1]), truth[4]])
best, chi2 = fit(data, omega, start, four, noise)
F4 = fisher(truth, omega, noise, four)
std4, corr4 = errors_and_correlation(F4)
fit_std = errors_and_correlation(fisher(best, omega, noise, four))[0]
offset = (best - truth)[four]
assert offset @ F4 @ offset < 20
flat_start = start.copy()
flat_start[2] = 0.0
flat, chi2_flat = fit(data, omega, flat_start, [0, 1, 3], noise)

# ---- test: Fisher covariance against repeated noisy fits ----------------
repeats = 600
samples, chi_values = [], []
for _ in range(repeats):
    theta, value = fit(noisy(), omega, truth, four, noise)
    samples.append(theta[four])
    chi_values.append(value)
mc_cov = np.cov(np.array(samples).T)
mc_std = np.sqrt(np.diag(mc_cov))
mc_corr = mc_cov / np.outer(mc_std, mc_std)
assert np.max(np.abs(mc_std / std4 - 1)) < 0.15     # sampling error 3%
assert np.max(np.abs(mc_corr - corr4)) < 0.16       # sampling error <= 0.04
assert abs(np.mean(chi_values) - (2 * len(omega) - 4)) < 3

# ---- oxide capacitance: predicted shift tested by refitting -------------
F5 = fisher(truth, omega, noise, five)
shift_rate = -np.linalg.solve(F4, F5[:4, 4])
d = 0.002
ends = []
for sign in (1, -1):
    wrong = truth.copy()
    wrong[4] += sign * d
    ends.append(fit(K_true, omega, wrong, four, noise)[0][four])
refit_rate = (ends[0] - ends[1]) / (2 * d)
assert np.max(np.abs(refit_rate - shift_rate)) \
    < 0.03 * np.max(np.abs(shift_rate))
std5 = errors_and_correlation(F5)[0]
F_prior = F5.copy()
F_prior[4, 4] += 1 / 0.01**2
std_prior = errors_and_correlation(F_prior)[0]

# ---- restricted data and independent patches ----------------------------
std_G, corr_G = errors_and_correlation(
    fisher(truth, omega, noise, four, conductance_only=True))
below = omega[frequency < 1.0001e4]
std_B, corr_B = errors_and_correlation(fisher(truth, below, noise, four))
z = np.arange(-8, 8.1, 0.2)
weight = np.exp(-z * z / 2)
weight /= weight.sum()
k_patch = cit_true * trap_response(
    np.outer(omega * tau_true, np.exp(sigma_true * z))) + 1j * cd_true
K_patch = (1j * cox_true * k_patch / (k_patch + 1j * cox_true)) @ weight
patch, chi2_patch = fit(K_patch, omega, truth, four, noise)

# ---- output -------------------------------------------------------------


def show_std(label, s):
    print(f"{label}: D {100*s[0]:.3g} %, tau {100*s[1]:.3g} %, "
          f"sigma {s[2]:.3g} kT/q, CD {100*s[3]:.3g} %")


def density_of(theta):
    return np.exp(theta[0]) / (const.e * 1e6) / 1e11


print(f"T {temperature:.0f} K, kT/q {thermal_mV:.3f} mV")
print(f"true D {density/1e11:.2f} e11/(eV cm^2), Cit {cit_true:.5f} uF/cm^2")
print(f"true tau {tau_true*1e6:.2f} us, sigma {sigma_true:.2f} kT/q "
      f"= {sigma_true*thermal_mV:.1f} mV")
print(f"CD {cd_true:.3f}, Cox {cox_true:.3f} uF/cm^2")
print(f"{len(omega)} frequencies, {frequency[0]:.0f} to {frequency[-1]:.0f} "
      f"Hz, noise {100*noise:.2f} % of |Y| per quadrature")
print(f"rate-equation test, largest relative difference {rate_error:.1e}")
print(f"peak without fluctuations: omega tau {peak_x:.4f}, "
      f"height/Cit {peak_height:.4f}")
print("f (Hz), Gp/w, Cp, Gm/w, Cm (last four in nF/cm^2)")
for i in range(0, 41, 5):
    print(f"{frequency[i]:9.0f} {1e3*k_true[i].real:8.3f} "
          f"{1e3*k_true[i].imag:8.3f} {1e3*K_true[i].real:8.3f} "
          f"{1e3*K_true[i].imag:8.3f}")
for label, th in (("start", start), ("fit", best), ("fit sigma=0", flat),
                  ("fit to independent patches", patch)):
    print(f"{label}: D {density_of(th):.3f} e11/(eV cm^2), "
          f"tau {np.exp(th[1])*1e6:.3f} us, sigma {th[2]:.3f} kT/q, "
          f"CD {np.exp(th[3]):.5f} uF/cm^2")
print(f"chi2: fit {chi2:.1f} (82 data - 4 = {2*len(omega)-4}), "
      f"sigma=0 {chi2_flat:.0f}, patches without noise {chi2_patch:.2f}")
show_std("std at fitted values", fit_std)
show_std("std Fisher at truth", std4)
show_std(f"std from {repeats} refits", mc_std)
show_std("conditional std", 1 / np.sqrt(np.diag(F4)))
print("correlations, order D tau sigma CD: Fisher | refits")
for row, mc_row in zip(corr4, mc_corr):
    print(" ".join(f"{v:7.3f}" for v in row), "|",
          " ".join(f"{v:7.3f}" for v in mc_row))
values, vectors = np.linalg.eigh(F4)
weak = vectors[:, 0] * np.sign(vectors[2, 0])
print("weakest direction (lnD, lntau, sigma, lnCD):",
      " ".join(f"{v:.3f}" for v in weak))
print(f"std along it {values[0]**-0.5:.4f}, along strongest "
      f"{values[-1]**-0.5:.2e}")
print("ideal conductance-only corr(D,sigma):", ", ".join(
    f"sigma {s:g}: {v:.4f}" for s, v in ideal.items()))
show_std("std conductance only", std_G)
print(f"conductance only: corr(D,sigma) {corr_G[0,2]:.3f}, "
      f"corr(D,CD) {corr_G[0,3]:.3f}")
show_std(f"std with {len(below)} points up to 10 kHz", std_B)
print(f"up to 10 kHz: corr(D,tau) {corr_B[0,1]:.4f}, corr(D,sigma) "
      f"{corr_B[0,2]:.4f}, corr(tau,sigma) {corr_B[1,2]:.4f}, "
      f"corr(D,CD) {corr_B[0,3]:.4f}")
show_std("std Cox free", std5)
print(f"std of free Cox {100*std5[4]:.3g} %")
show_std("std Cox calibrated to 1 %", std_prior)
print(f"std of calibrated Cox after fit {100*std_prior[4]:.3g} %")
show_std("linear shift for Cox taken 1 % too high", 0.01 * shift_rate)
print("tests ok")
```

Printed output:

```
T 300 K, kT/q 25.852 mV
true D 5.00 e11/(eV cm^2), Cit 0.08011 uF/cm^2
true tau 10.00 us, sigma 2.00 kT/q = 51.7 mV
CD 0.100, Cox 1.000 uF/cm^2
41 frequencies, 100 to 1000000 Hz, noise 0.10 % of |Y| per quadrature
rate-equation test, largest relative difference 1.0e-05
peak without fluctuations: omega tau 1.9803, height/Cit 0.4024
f (Hz), Gp/w, Cp, Gm/w, Cm (last four in nF/cm^2)
      100    1.409  179.730    1.012  152.349
      316    3.368  178.667    2.425  151.591
     1000    6.893  175.697    4.987  149.470
     3162   11.772  169.222    8.610  144.817
    10000   16.519  158.220   12.312  136.782
    31623   18.928  143.633   14.468  125.833
   100000   17.744  128.466   13.930  114.060
   316228   13.735  115.982   11.026  104.064
  1000000    8.921  107.734    7.270   97.315
start: D 2.932 e11/(eV cm^2), tau 9.967 us, sigma 1.000 kT/q, CD 0.10770 uF/cm^2
fit: D 4.997 e11/(eV cm^2), tau 10.009 us, sigma 2.002 kT/q, CD 0.10003 uF/cm^2
fit sigma=0: D 3.881 e11/(eV cm^2), tau 10.531 us, sigma 0.000 kT/q, CD 0.11101 uF/cm^2
fit to independent patches: D 4.988 e11/(eV cm^2), tau 10.570 us, sigma 1.991 kT/q, CD 0.10027 uF/cm^2
chi2: fit 64.4 (82 data - 4 = 78), sigma=0 50507, patches without noise 3.67
std at fitted values: D 0.187 %, tau 0.529 %, sigma 0.00883 kT/q, CD 0.109 %
std Fisher at truth: D 0.187 %, tau 0.528 %, sigma 0.00882 kT/q, CD 0.109 %
std from 600 refits: D 0.18 %, tau 0.541 %, sigma 0.00848 kT/q, CD 0.108 %
conditional std: D 0.0513 %, tau 0.263 %, sigma 0.00425 kT/q, CD 0.0259 %
correlations, order D tau sigma CD: Fisher | refits
  1.000  -0.306   0.873  -0.891 |   1.000  -0.343   0.856  -0.884
 -0.306   1.000  -0.239   0.639 |  -0.343   1.000  -0.265   0.673
  0.873  -0.239   1.000  -0.783 |   0.856  -0.265   1.000  -0.766
 -0.891   0.639  -0.783   1.000 |  -0.884   0.673  -0.766   1.000
weakest direction (lnD, lntau, sigma, lnCD): 0.181 -0.207 0.956 -0.101
std along it 0.0091, along strongest 2.38e-04
ideal conductance-only corr(D,sigma): sigma 0.5: 0.5162, sigma 2: 0.5657, sigma 10: 0.5773
std conductance only: D 139 %, tau 9.38 %, sigma 0.0147 kT/q, CD 736 %
conductance only: corr(D,sigma) -0.571, corr(D,CD) 1.000
std with 21 points up to 10 kHz: D 4.43 %, tau 11.8 %, sigma 0.0684 kT/q, CD 3.49 %
up to 10 kHz: corr(D,tau) -0.9962, corr(D,sigma) 0.9669, corr(tau,sigma) -0.9748, corr(D,CD) -0.9997
std Cox free: D 12.6 %, tau 7.12 %, sigma 0.0115 kT/q, CD 4.7 %
std of free Cox 45.5 %
std Cox calibrated to 1 %: D 0.334 %, tau 0.551 %, sigma 0.00882 kT/q, CD 0.15 %
std of calibrated Cox after fit 1 %
linear shift for Cox taken 1 % too high: D -0.277 %, tau -0.156 %, sigma 0.000164 kT/q, CD -0.103 %
tests ok
```
